# Conductance of a single mode with the chemical potential at its edge

**Question**

I am stuck on an exercise about ballistic conduction. A two-dimensional channel is squeezed until one mode can pass. That mode transmits nothing below an energy $E_0$ and everything above it. I have to show that, at finite temperature, its linear conductance is half the conductance quantum when the chemical potential $\mu$ equals $E_0$.

Three things bother me. At the bottom of the band the electron velocity vanishes, while the one-dimensional density of states diverges, so I don't see why the answer should be a clean fraction. The temperature has disappeared from the answer, although it was needed to state the problem. And at zero temperature the conductance is a step, so what is its value at the step? I would also like to know whether the half survives in a real constriction, where the edge cannot be perfectly sharp.

**Answer**

**Setting up the current**

Let the contacts be in equilibrium at the same temperature $T>0$, with chemical potentials $\mu_L$ and $\mu_R$, where $\mu_L-\mu_R=eV$ and $e>0$. Write $\mathcal T(E)$ for the transmission, to keep it apart from the temperature. The electrons are treated as coherent and non-interacting, and $E_0$ is assumed not to move with the bias. I count $I$ as positive when electrons flow from left to right.

Let $g$ be the number of degenerate copies of the mode. For one spin-degenerate mode in a single valley, $g=2$. The conductance unit is

$$G_0=\frac{g e^2}{h},$$

which for $g=2$ is the usual conductance quantum $2e^2/h$. If spin is resolved, $g=1$ and the half below refers to $e^2/h$.

In an interval $dk$ there are $g\,dk/2\pi$ states per unit length. Electrons of linear density $n$ moving at velocity $v$ carry a current $env$, so these states, when filled, carry $g e\,v(k)\,dk/2\pi$, with $v=(1/\hbar)\,dE/dk$. With perfect transmission, right-moving states are filled by the left contact and left-moving states by the right contact. States at $k$ and $-k$ have opposite velocities, so

$$I=g e\int_0^\infty\frac{dk}{2\pi}\,v(k)\,[f_L(E)-f_R(E)],\qquad f_{L,R}(E)=\frac{1}{e^{(E-\mu_{L,R})/kT}+1}.$$

In $kT$, $k$ is Boltzmann's constant; elsewhere it is the wave number.

Now change the variable from $k$ to $E$, taking $E(k)$ to rise steadily from $E_0$ at $k=0$:

$$\frac{dk}{2\pi}\,v(k)=\frac{dk}{2\pi}\,\frac{1}{\hbar}\frac{dE}{dk}=\frac{dE}{2\pi\hbar}=\frac{dE}{h}.$$

This settles your first worry. The density of states is proportional to $dk/dE$ and the velocity to $dE/dk$, so the divergence of one cancels the vanishing of the other. The mass and the shape of the band drop out:

$$I=\frac{g e}{h}\int_{E_0}^{\infty}[f_L(E)-f_R(E)]\,dE.$$

The infinite upper limit assumes that the top of the band lies many $kT$ above $\mu$.

**The linear conductance**

Put $\mu_L=\mu+eV/2$ and $\mu_R=\mu-eV/2$. The Fermi function depends on energy through $E-\mu$, so $\partial f/\partial\mu=-\partial f/\partial E$. For $eV\ll kT$,

$$f_L-f_R\simeq eV\,\frac{\partial f}{\partial\mu}=eV\left(-\frac{\partial f}{\partial E}\right).$$

Insert this and divide by $V$. For a general transmission, each energy is weighted by $\mathcal T(E)$:

$$G=G_0\int \mathcal T(E)\left(-\frac{\partial f}{\partial E}\right)dE.$$

For the sharp edge the integral starts at $E_0$ and is elementary:

$$\frac{G}{G_0}=-\big[f(E)\big]_{E_0}^{\infty}=f(E_0)-0=\frac{1}{1+e^{(E_0-\mu)/kT}}.$$

At $\mu=E_0$ the exponential is 1, and therefore

$$G=\frac{G_0}{2}\qquad\text{for every }T>0.$$

**Where the temperature went**

Set $x=E-\mu$. The thermal weight is

$$w(x)=-\frac{\partial f}{\partial E}=\frac{1}{kT}\,\frac{e^{x/kT}}{(e^{x/kT}+1)^2}=\frac{1}{4kT\cosh^2(x/2kT)}.$$

It is even in $x$ and has unit area. An edge placed at its centre passes half of that area, however wide the weight is. Temperature does set how steeply the conductance passes through the half:

$$\frac{d}{d\mu}\frac{G}{G_0}=\frac{f(E_0)[1-f(E_0)]}{kT}=\frac{1}{4kT}\quad\text{at }\mu=E_0.$$

Far from the edge the usual limits return. For $\mu-E_0\gg kT$ the mode is open and $G\to G_0$. For $E_0-\mu\gg kT$ it is closed, with $G\simeq G_0e^{-(E_0-\mu)/kT}$.

**The zero-temperature question**

Here the order of limits matters, so keep the bias finite. Define $u_{L,R}=(\mu_{L,R}-E_0)/kT$. For either contact,

$$\int_{E_0}^{\infty}f\,dE=\Big[-kT\ln\!\big(1+e^{-(E-\mu_{L,R})/kT}\big)\Big]_{E_0}^{\infty}=kT\ln(1+e^{u_{L,R}}).$$

Since $eV=kT(u_L-u_R)$, dividing the current by $G_0V$ gives

$$\frac{I}{G_0V}=\frac{\ln(1+e^{u_L})-\ln(1+e^{u_R})}{u_L-u_R}.$$

Suppose first that the bias is split evenly about the edge, $u_L=u$ and $u_R=-u$. Because $1+e^u=e^u(1+e^{-u})$, the numerator is $u$ and the denominator is $2u$. The ratio is $1/2$ at any bias, within this model of a fixed edge.

Now keep the right contact at the edge and move the left one, so $u_R=0$ and $u_L=u$. Then

$$\frac{I}{G_0V}=\frac{1}{u}\ln\frac{1+e^u}{2}=\frac12+\frac u8+\dots\qquad(|u|\ll1),$$

where I used $\ln(1+e^u)=\ln2+u/2+u^2/8+\dots$. Cooling at fixed bias makes $|u|$ large. If the left contact was raised, the ratio tends to $1$; if it was lowered, it tends to $0$. At $u=\pm1000$ the values are 0.99931 and 0.00069.

So at $T=0$ the value at the step depends on how the bias is applied. The exercise avoids this ambiguity by letting $V\to0$ first, at fixed $T>0$.

**When a rounded edge keeps the half**

A real constriction lets some electrons tunnel below $E_0$ and reflects some above it. Put $\mu=E_0$ and fold the integral about the edge, using $w(-x)=w(x)$:

$$\frac{G}{G_0}=\int_0^\infty\big[\mathcal T(E_0+x)+\mathcal T(E_0-x)\big]w(x)\,dx.$$

If the bracket equals 1 for every $x$, the result is $\int_0^\infty w\,dx=1/2$. The edge need not be sharp, provided that tunnelling at $E_0-x$ makes up for reflection at $E_0+x$.

A one-sided rounding breaks this balance. Take $\mathcal T=1-e^{-(E-E_0)/kT}$ above the edge and zero below. With $s=e^{-x/kT}$, the weight becomes $w\,dx=-ds/(1+s)^2$, and

$$\frac{G}{G_0}=\int_0^1\frac{1-s}{(1+s)^2}\,ds=\left[-\frac{2}{1+s}-\ln(1+s)\right]_0^1=1-\ln2\approx0.307.$$

**Numbers for a GaAs point contact**

Consider a gate-defined constriction in a GaAs electron gas at 4 K, with effective mass $m=0.067\,m_0$. GaAs has a single isotropic conduction valley at the band minimum, so $g=2$. Then $kT=0.3447$ meV, and at the edge

$$G=\tfrac12\times77.481\ \mu\text{S}=38.74\ \mu\text{S},\qquad R=1/G=25.81\ \text{k}\Omega.$$

The conductance moves away from the half quickly:

| $(\mu-E_0)/kT$ | $-4$ | $-2$ | $-1$ | $0$ | $1$ | $2$ | $4$ |
|---|---|---|---|---|---|---|---|
| $G/G_0$ | 0.018 | 0.119 | 0.269 | 0.500 | 0.731 | 0.881 | 0.982 |

The slope at the centre is $1/(4\times0.3447)=0.725$ per meV, so an error of 0.1 meV in $\mu$ already changes $G/G_0$ by about 0.07. A bias of 0.10 mV gives $eV/kT=0.29$. Applied by raising one contact from a fixed edge, it gives $I/(G_0V)=0.536$; split evenly, it gives 0.500. In a real constriction the edge itself follows part of the bias. If it rises by half of $eV$ when one contact is raised, the bias is again split evenly about the edge and the ratio returns to 0.500; if it rises by $0.3\,eV$, the ratio is about 0.51.

*Rounding.* Model the mode edge along the channel by $V(x)=E_0/\cosh^2(x/a)$, where $x$ is now position, $a=100$ nm, and $E_0=10$ meV is measured from the band bottom of the leads. With $q=\sqrt{2mE}/\hbar$, the known transmission of this barrier is

$$\mathcal T(E)=\frac{\sinh^2(\pi qa)}{\sinh^2(\pi qa)+\cosh^2\!\left(\frac{\pi}{2}\sqrt{8mE_0a^2/\hbar^2-1}\right)}.$$

I quote this formula rather than derive it. Direct integration of the Schrödinger equation at $E_0-kT$, $E_0$ and $E_0+kT$ reproduced it to within $3\times10^{-9}$ in $\mathcal T$. The three transmissions are 0.1995, 0.5148 and 0.8150. The outer two add to 1.0145, slightly more than 1, so the balance is close but imperfect. The thermal average is $G/G_0=0.507$, about 1.3% above one half. The slope suffers more: it falls from 0.725 to 0.564 per meV, or by 22%. For this barrier, the half is much less sensitive to rounding than the steepness is.

*Other modes.* For hard walls a width $W=40$ nm apart, the transverse levels are $E_n=\hbar^2\pi^2n^2/(2mW^2)$, with $E_1=3.51$ meV. For the first edge to lie at 10 meV, the gates must also raise the floor of the constriction by about 6.5 meV above the band bottom of the leads. A uniform rise shifts all modes equally, so the second mode opens $3E_1=10.5$ meV above the first. At 4 K it adds about $7\times10^{-13}G_0$, with tunnelling through a barrier of the same length included. This figure depends exponentially on the inputs: a mass of $0.069\,m_0$ doubles it, and $a=80$ nm raises it to about $10^{-11}G_0$. With sharp edges and $\mu$ held at the first edge, it adds 1% to the half at about 23 K. These figures rest on the large hard-wall spacing, which exceeds the Fermi energy of the leads; gate-defined contacts more often have spacings of a few meV. With a barrier of the same curvature, a 3 meV spacing gives about $4\times10^{-4}G_0$ at 4 K and, for sharp edges, the 1% level at about 7 K. A 2 meV spacing gives about $7\times10^{-3}G_0$ at 4 K, already more than 1% of the half. At 300 K all the modes together would give $1.3\,G_0$ if scattering were still absent, which is not realistic in GaAs at that temperature. Keeping $\mu$ at the 10 meV edge at 300 K would also need a lead density of about $6.6\times10^{11}$ cm$^{-2}$; at the $2.8\times10^{11}$ cm$^{-2}$ that suffices at 4 K, $\mu$ falls about 19 meV below the band bottom of the leads. Even in this ideal case, where the first mode contributes its half, a measurement of the total would not show it.

*Scattering.* A rough mobility $\mu_e=10^6$ cm²/Vs corresponds to a momentum relaxation time $m\mu_e/e=38$ ps. An electron with energy $E_0+kT$ takes 2.2 ps to cross the region $|x|<a$. The chance that its momentum is randomized on the way is about $1-e^{-2.2/38.1}\approx5.6\%$. Only events that send electrons back reduce the conductance, so this suggests a loss of the order of a few per cent, if the mobility of the open electron gas also applies inside the constriction. It is an estimate and not a bound, since the scattering rate in the narrow channel can be higher than in the open gas.

**Comparison with real devices**

Apart from the large mode spacing, these are rough but ordinary parameters for a clean GaAs point contact; the 10 meV edge corresponds to a lead density $mE_0/(\pi\hbar^2)=2.8\times10^{11}$ cm$^{-2}$ when $\mu=E_0$. Such devices do show conductance steps close to $2e^2/h$. The assumption most open to doubt near the first edge is that electrons do not interact. Measured curves often have a shoulder near $0.7\times2e^2/h$, which this model does not produce, so a measured curve can depart visibly from the smooth one found here. For that reason, the point where a measured conductance equals $G_0/2$ is a safe marker of $\mu=E_0$ only if interactions, scattering and asymmetric rounding are known to be small, the higher modes are closed, and any series resistance has been subtracted. A series resistance of 1 kΩ, for example, lowers the reading at the edge from $0.500\,G_0$ to $0.481\,G_0$.

In a material with two degenerate valleys, two spin-degenerate modes may share the same edge. Each then gives half of $2e^2/h$, and the total at the edge is $2e^2/h$. The half belongs to each mode, so count the modes before comparing it with a measured conductance. The full set of computed values is in the numerical output below.

## Values computed for the example and the checks

```
effective mass                         0.067 m0
temperature                            4.0 K
constriction width                     40 nm
mode edge above lead band bottom       10.0 meV
barrier length parameter a             100 nm
mobility                               1.0e+06 cm2/Vs
bias                                   0.10 mV
lead density (zero-temperature form)   2.80e+11 cm^-2
thermal energy kT                      0.3447 meV
conductance quantum 2e^2/h             77.481 uS
G at the edge, from sum over states    38.740 uS
G/G0 at the edge                       0.500000
resistance at the edge                 25.813 kOhm
G/G0 at mu - E0 = -4 kT               0.0180
G/G0 at mu - E0 = -2 kT               0.1192
G/G0 at mu - E0 = -1 kT               0.2689
G/G0 at mu - E0 = +1 kT               0.7311
G/G0 at mu - E0 = +2 kT               0.8808
G/G0 at mu - E0 = +4 kT               0.9820
largest relative error, state sum      2.8e-08
slope d(G/G0)/dmu, sharp edge          0.7253 per meV
bias energy over kT                    0.2901
I/(G0 V), one contact raised by bias   0.5361
I/(G0 V), one contact raised 1000 kT   0.99931
I/(G0 V), one contact lowered 1000 kT  0.00069
G/G0, edge 1-exp(-(E-E0)/kT) above E0  0.3069
smooth-barrier transmission at E0 - kT 0.1995
smooth-barrier transmission at E0      0.5148
smooth-barrier transmission at E0 + kT 0.8150
largest error of barrier formula       2.7e-09
G/G0 at the edge, smooth barrier       0.5066
change from one half, smooth barrier   +1.32 %
slope d(G/G0)/dmu, smooth barrier      0.5643 per meV
first hard-wall level                  3.508 meV
gap from first to second mode          10.52 meV
second mode G/G0 at set temperature    7.1e-13
second mode adds 1 % to the half at    23.1 K
G/G0 of all modes at 300 K, mu = E0    1.315
momentum relaxation time               38.1 ps
transit time, |x| < a, energy E0 + kT  2.20 ps
estimated scattering chance            5.6 %
```
